# The spin-voltaic factor of a magnetic p–n junction: a program that tests the result

```python
"""Spin-voltaic factor of a magnetic-p / nonmagnetic-n junction.
Result under test: electron current
    J = (q D n_p0 / L) [exp(qV/kT) (1 + P0 Pn) - 1],
P0 = equilibrium electron polarization of the p-side, Pn = polarization at the
n-side depletion edge, n_p0 = equilibrium minority density, D, L = minority
diffusivity and diffusion length, V = forward bias.  With an equilibrium
polarization P0n on the n-side the factor is
    1 + (P0 - P0n)(Pn - P0n)/(1 - P0n^2).
The other side of the test is a finite-volume solution for both spin densities
through the whole junction.  Lengths in cm, times in s, energies in kT inside
the solver; densities there are relative to the n-side free density.
"""
import numpy as np
from scipy.linalg import solveh_banded
from scipy.optimize import brentq
from scipy import constants as const

q, kB, hbar, me = const.e, const.k, const.hbar, const.m_e
muB = const.physical_constants["Bohr magneton in eV/T"][0]
eps0 = const.epsilon_0 / 100.0                      # F/cm

# Rough typical inputs
T, B = 77.0, 5.0                                    # K, T
VT = kB * T / q                                     # V
x_eff, T_af = 0.05, 3.0                             # active Mn fraction, K
N0alpha, N0beta = 0.22, 0.88                        # eV, magnitudes
g_band = 1.2                                        # magnitude, opposes exchange
m_c, m_v, eps_r, gap = 0.10, 0.60, 10.0, 1.70       # me, me, 1, eV
ND, NA, E_D, E_A = 2e16, 1e18, 0.014, 0.055         # cm^-3, cm^-3, eV, eV
mob_n, mob_p, mob_h = 4000.0, 2000.0, 300.0         # cm^2/Vs
tau, tau_h, tau_sn, tau_sp = 1e-9, 1e-9, 1e-9, 1e-11
w_n, P_contact, J0 = 1e-4, 0.5, 0.3                 # cm, 1, A/cm^2

Dn, Dp, Dh = mob_n * VT, mob_p * VT, mob_h * VT
L, Lh = np.sqrt(Dp * tau), np.sqrt(Dh * tau_h)
Ls_n, Ls_p = np.sqrt(Dn * tau_sn), np.sqrt(Dp * tau_sp)


def band_density(mass):
    """Effective density of states, both spins, in cm^-3."""
    return 2 * (mass * me * kB * T / (2 * np.pi * hbar**2))**1.5 * 1e-6


def free_density(dopants, ionization, dos, degeneracy):
    K = dos / degeneracy * np.exp(-ionization / VT)
    return (-K + np.sqrt(K * K + 4 * K * dopants)) / 2


def depletion(u):
    W = np.sqrt(2 * eps_r * eps0 * u * VT / q * (1 / ND + 1 / NA))
    return W * NA / (NA + ND), W * ND / (NA + ND)


def bernoulli(d):
    d = np.where(np.abs(d) < 1e-9, 1e-9, d)
    return d / np.expm1(d)


def solve_junction(u, V, Pc, zp, zn=0.0, kappa=0.0):
    """u: remaining barrier, V: bias (both in kT); zp, zn: half splittings in kT;
    kappa: relative spin asymmetry of recombination.
    Unknowns are activities a = n exp(w), w = local spin sub-band energy; by
    detailed balance their matrix is symmetric and positive definite.
    Returns electron flux, polarization at the n-edge and at the p-edge."""
    Wn, Wp = depletion(u)
    x = np.concatenate([np.linspace(-w_n - Wn, -Wn, 301)[:-1],
                        np.linspace(-Wn, 0, 401)[:-1],
                        np.linspace(0, Wp, 21)[:-1],
                        Wp + 12 * L * np.linspace(0, 1, 601)**2])
    i_n, i_0, i_p = 300, 700, 720
    un, up = u * Wn / (Wn + Wp), u * Wp / (Wn + Wp)
    energy = np.where(x < 0, un * np.clip(1 + x / Wn, 0, None)**2,
                      u - up * np.clip(1 - x / Wp, 0, None)**2)
    z = np.where(x > 0, zp, zn)
    ts = np.where(x > 0, tau_sp, tau_sn)
    h = np.diff(x)
    D = np.where((x[1:] + x[:-1]) / 2 < 0, Dn, Dp)
    vol = np.zeros_like(x)
    vol[1:-1] = (h[1:] + h[:-1]) / 2
    neutral_p = np.arange(x.size) >= i_p
    flip = vol * np.exp(-energy) / (2 * ts * np.cosh(z))
    M = x.size - 2
    band, rhs = np.zeros((3, 2 * M)), np.zeros(2 * M)
    a = np.zeros((x.size, 2))
    links, rates, eq, boltz = [], [], [], []
    for k, s in enumerate((1, -1)):
        w = energy - s * z
        link = D / h * bernoulli(np.diff(w)) * np.exp(-w[:-1])
        rate = neutral_p * (1 + s * kappa) / tau
        n_eq = np.exp(-(u + V) + s * zp) / (2 * np.cosh(zn))
        a[0, k] = (1 + s * Pc) / 2 * np.exp(w[0])
        a[-1, k] = n_eq * np.exp(w[-1])
        band[2, k::2] = (link[1:] + link[:-1]
                         + (vol * rate * np.exp(-w) + flip)[1:-1])
        band[0, 2 + k::2] = -link[1:-1]
        rhs[k::2] = (vol * rate * n_eq)[1:-1]
        rhs[k] += link[0] * a[0, k]
        rhs[2 * (M - 1) + k] += link[-1] * a[-1, k]
        links.append(link)
        rates.append(rate)
        eq.append(n_eq)
        boltz.append(np.exp(-w))
    band[1, 1::2] = -flip[1:-1]
    a[1:-1] = solveh_banded(band, rhs).reshape(M, 2)
    n = [boltz[k] * a[:, k] for k in (0, 1)]
    flux = sum(np.sum(vol * rates[k] * (n[k] - eq[k])) for k in (0, 1))
    crossing = sum(links[k][i_0 - 1] * (a[i_0 - 1, k] - a[i_0, k])
                   for k in (0, 1))
    # electrons crossing the junction must all recombine in the p-region
    assert abs(crossing / flux - 1) < 1e-3, (crossing, flux)
    pol = (n[0] - n[1]) / (n[0] + n[1] + 1e-300)
    return flux, pol[i_n], pol[i_p]


def edge_polarization(Pc, P0n=0.0):
    return P0n + (Pc - P0n) / np.cosh(w_n / Ls_n)


# Current law at zero, reverse and forward bias, then with a magnetic n-side
cases = [(1.0, 0.0, 0.8, 0.0), (1.0, 0.0, -0.8, 0.0), (-1.0, 0.0, 0.8, 0.0),
         (1.0, 0.0, 0.8, -2.0), (1.0, 0.0, -0.8, 3.0), (-0.7, 0.4, 0.8, 3.0)]
worst, zero_bias = 0.0, []
for zp, zn, Pc, V in cases:
    a, b = np.tanh(zp), np.tanh(zn)
    Pe = edge_polarization(Pc, b)
    excess = (a - b) * (Pe - b) / (1 - b * b)
    saturation = Dp / L * np.exp(-12.0) * np.cosh(zp) / np.cosh(zn)
    relative_flux = solve_junction(12.0 - V, V, Pc, zp, zn)[0] / saturation
    measured_excess = (relative_flux + 1) / np.exp(V) - 1
    error = abs(measured_excess / excess - 1)
    # finite depletion width and spin relaxation inside it: a few per cent
    assert error < 0.05, (zp, zn, Pc, V, error)
    worst = max(worst, error)
    if V == 0.0:
        zero_bias.append((a, Pe, relative_flux, excess))

# Worked example
Nc, Nv = band_density(m_c), band_density(m_v)
n_n = free_density(ND, E_D, Nc, 2)
p_p = free_density(NA, E_A, Nv, 4)
S = 2.5
y = 2 * muB * S * B / (kB / q * (T + T_af))
c1, c2 = (2 * S + 1) / (2 * S), 1 / (2 * S)
spin_Mn = S * (c1 / np.tanh(c1 * y) - c2 / np.tanh(c2 * y))
exchange = x_eff * N0alpha * spin_Mn
split = exchange - g_band * muB * B
zeta = split / (2 * VT)
P0 = np.tanh(zeta)
Pn = edge_polarization(P_contact)
a = P0 * Pn
n_edge = J0 * L / (q * Dp)
u0 = np.log(n_n * np.cosh(zeta) / n_edge)
Wn, Wp = depletion(u0)
hole_z = x_eff * N0beta * spin_Mn / (2 * VT)
hole_sum = (np.cosh(hole_z) + np.cosh(hole_z / 3)) / 2
r = (Dh / (Lh * np.tanh(w_n / Lh)) / (Dp / L)
     * p_p / (n_n * np.cosh(zeta) * hole_sum))
n_p0 = Nc * Nv * np.exp(-gap / VT) * np.cosh(zeta) * hole_sum / p_p
bias = VT * np.log(n_edge / n_p0)
log_sat = np.log10(J0) + np.log10(n_p0 / n_edge)


def signal(**kw):
    plus = solve_junction(u0, np.inf, P_contact, zeta, **kw)
    minus = solve_junction(u0, np.inf, -P_contact, zeta, **kw)
    return (plus[0] - minus[0]) / (plus[0] + minus[0]), plus, minus


sig, plus, minus = signal()
Pp = (P0 + Pn) / (1 + a)
assert abs(sig / a - 1) < 0.05
assert abs(plus[1] / Pn - 1) < 0.03
assert abs(plus[2] / Pp - 1) < 0.05

# Voltage shift at fixed total current, by root search on the solver
unit = Dp / L * np.cosh(zeta)
target = unit * np.exp(-u0) * (1 + r)


def barrier_at_fixed_current(Pc):
    return brentq(lambda u: (solve_junction(u, np.inf, Pc, zeta)[0]
                             + r * unit * np.exp(-u)) / target - 1,
                  u0 - 1, u0 + 1, xtol=1e-9)


shift_num = VT * (barrier_at_fixed_current(P_contact)
                  - barrier_at_fixed_current(-P_contact))
shift = VT * np.log((1 + r + a) / (1 + r - a))
assert abs(shift_num / shift - 1) < 0.05

# Sizes of neglected effects
zeta_n = -g_band * muB * B / (2 * VT)
sig_zeeman = signal(zn=zeta_n)[0]
R_up = 3 * np.exp(hole_z) + 2 * np.exp(hole_z / 3) + np.exp(-hole_z / 3)
R_dn = 3 * np.exp(-hole_z) + 2 * np.exp(-hole_z / 3) + np.exp(hole_z / 3)
kappa = (R_up - R_dn) / (R_up + R_dn)
sig_rad = signal(kappa=kappa)[0]
field = 2 * u0 * VT / (Wn + Wp)
J_trap = q * np.pi / 2 * VT / field * np.sqrt(n_edge * p_p) / tau
v_emit = np.sqrt(kB * T / (2 * np.pi * m_c * me)) * 100
orders = np.arange(1, 60)


def activity(relative_density):
    def fermi(zf):
        return np.sum((-1.0)**(orders + 1) * zf**orders / orders**1.5)
    return brentq(lambda zf: fermi(zf) - relative_density, 0.0, 0.7)


def degenerate_factor(P):
    z0 = activity(n_n / Nc)
    return sum((1 + s * P0) / 2 * activity(n_n / Nc * (1 + s * P)) / z0
               for s in (1, -1))


fp, fm = degenerate_factor(Pn), degenerate_factor(-Pn)
sig_deg = (fp - fm) / (fp + fm)
landau = hbar * q * B / (m_c * me) / (kB * T)


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


print("Solver tests, equilibrium barrier 12 kT")
for pa, pe, num, formula in zero_bias:
    print(f"V=0, P0={pa:+.3f}, Pn={pe:+.3f}: J/Jsat solver {num:+.4f},"
          f" formula {formula:+.4f}")
show("largest error of (factor - 1), all six cases", 100 * worst, "%", ".2f")
print("Inputs (rough typical values)")
print(f"T {T:g} K, B {B:g} T, active Mn {x_eff:g}, Mn T shift {T_af:g} K")
print(f"N0alpha {N0alpha:g} eV, |N0beta| {N0beta:g} eV, |g| {g_band:g}")
print(f"masses {m_c:g}, {m_v:g} me; permittivity {eps_r:g}; gap {gap:g} eV")
print(f"donors {ND:.1e}, acceptors {NA:.1e} cm^-3")
print(f"donor, acceptor levels {E_D*1e3:g}, {E_A*1e3:g} meV")
print(f"mobilities: n-side e {mob_n:g}, p-side e {mob_p:g},"
      f" holes {mob_h:g} cm2/Vs")
print(f"lifetimes: electron {tau*1e9:g}, hole {tau_h*1e9:g} ns")
print(f"spin lifetimes: n-side {tau_sn*1e9:g}, p-side {tau_sp*1e9:g} ns")
print(f"n-side length {w_n*1e7:g} nm, contact polarization {P_contact:g}")
show("unpolarized electron current density", J0, "A/cm2")
print("Worked example")
show("kT", VT * 1e3, "meV")
show("mean Mn spin", spin_Mn)
show("exchange splitting", exchange * 1e3, "meV")
show("net p-side splitting", split * 1e3, "meV")
show("P0", P0)
show("n-side spin diffusion length", Ls_n * 1e7, "nm")
show("p-side electron diffusion length", L * 1e7, "nm")
show("Pn", Pn)
show("P0*Pn", a)
print(f"factor for +Pn, -Pn: {1+a:.4f}, {1-a:.4f}")
print(f"electron current for +Pn, -Pn: {J0*(1+a):.4f}, {J0*(1-a):.4f} A/cm2")
print(f"half-difference/mean: formula {a:.5f}, solver {sig:.5f}")
print(f"p-edge polarization: formula {Pp:.4f}, solver {plus[2]:.4f}")
print(f"free electrons (n-side), holes (p-side): {n_n:.3e}, {p_p:.3e} cm^-3")
show("minority density at p-edge, Pn=0", n_edge, "cm^-3", ".3e")
print(f"remaining barrier {u0*VT*1e3:.2f} meV = {u0:.2f} kT")
show("depletion width if all dopants are ionized", (Wn + Wp) * 1e7, "nm")
show("hole/electron current ratio r", r)
show("total-current signal P0*Pn/(1+r)", a / (1 + r))
print(f"voltage shift on spin reversal: formula {shift*1e3:.4f},"
      f" solver {shift_num*1e3:.4f} mV")
show("forward bias", bias, "V")
show("log10 of electron saturation current in A/cm2", log_sat, "", ".1f")
print("Neglected effects")
show("n-side equilibrium polarization", np.tanh(zeta_n))
show("signal change from it", 100 * (sig_zeeman / sig - 1), "%", ".1f")
show("recombination spin asymmetry, all radiative", kappa)
show("signal change from it", 100 * (sig_rad / sig - 1), "%", ".1f")
show("low estimate of depletion trap current / J0", J_trap / J0)
show("signal change from degeneracy", 100 * (sig_deg / a - 1), "%", ".1f")
show("injection level n_edge/p", n_edge / p_p)
show("(D/L)/emission velocity, density", Dp / L / v_emit)
show("(D/Ls)/emission velocity, p-edge spin", Dp / Ls_p / v_emit)
show("Landau spacing/kT", landau)
show("peak field if all dopants are ionized", field / 1e6, "MV/cm")
print("OK")
```

Running it gives:

```
Solver tests, equilibrium barrier 12 kT
V=0, P0=+0.762, Pn=+0.670: J/Jsat solver +0.5020, formula +0.5101
V=0, P0=+0.762, Pn=-0.670: J/Jsat solver -0.5020, formula -0.5101
V=0, P0=-0.762, Pn=+0.670: J/Jsat solver -0.5020, formula -0.5101
largest error of (factor - 1), all six cases: 2.61 %
Inputs (rough typical values)
T 77 K, B 5 T, active Mn 0.05, Mn T shift 3 K
N0alpha 0.22 eV, |N0beta| 0.88 eV, |g| 1.2
masses 0.1, 0.6 me; permittivity 10; gap 1.7 eV
donors 2.0e+16, acceptors 1.0e+18 cm^-3
donor, acceptor levels 14, 55 meV
mobilities: n-side e 4000, p-side e 2000, holes 300 cm2/Vs
lifetimes: electron 1, hole 1 ns
spin lifetimes: n-side 1, p-side 0.01 ns
n-side length 1000 nm, contact polarization 0.5
unpolarized electron current density: 0.3 A/cm2
Worked example
kT: 6.635 meV
mean Mn spin: 0.2438
exchange splitting: 2.682 meV
net p-side splitting: 2.335 meV
P0: 0.1742
n-side spin diffusion length: 1629 nm
p-side electron diffusion length: 1152 nm
Pn: 0.4186
P0*Pn: 0.0729
factor for +Pn, -Pn: 1.0729, 0.9271
electron current for +Pn, -Pn: 0.3219, 0.2781 A/cm2
half-difference/mean: formula 0.07290, solver 0.07080
p-edge polarization: formula 0.5525, solver 0.5403
free electrons (n-side), holes (p-side): 8.487e+15, 9.713e+15 cm^-3
minority density at p-edge, Pn=0: 1.625e+13 cm^-3
remaining barrier 41.63 meV = 6.27 kT
depletion width if all dopants are ionized: 48.44 nm
hole/electron current ratio r: 0.3749
total-current signal P0*Pn/(1+r): 0.05302
voltage shift on spin reversal: formula 0.7043, solver 0.6838 mV
forward bias: 1.607 V
log10 of electron saturation current in A/cm2: -105.7
Neglected effects
n-side equilibrium polarization: -0.02616
signal change from it: 14.6 %
recombination spin asymmetry, all radiative: 0.4159
signal change from it: 20.0 %
low estimate of depletion trap current / J0: 0.1287
signal change from degeneracy: 2.4 %
injection level n_edge/p: 0.001673
(D/L)/emission velocity, density: 0.02673
(D/Ls)/emission velocity, p-edge spin: 0.2673
Landau spacing/kT: 0.8724
peak field if all dopants are ionized: 0.01719 MV/cm
OK
```
